\section*{Feynman propagators of the electron at equal times}

\subsection*{Problem}

Consider a free electron of mass $m$ in flat, unbounded space-time with metric $(+,-,-,-)$. Write $x=(x^0,\mathbf r)$ with $x^0=ct$, $r=|\mathbf r|$ and $\partial_\nu=\partial/\partial x^\nu$. The four-momentum is $p=\hbar k$, so that $k\cdot x=k^0x^0-\mathbf k\cdot\mathbf r$ is a pure number. The Dirac matrices obey $\{\gamma^\nu,\gamma^\sigma\}=2g^{\nu\sigma}$, and $\boldsymbol\gamma=(\gamma^1,\gamma^2,\gamma^3)$. The mass enters through
\begin{equation}
\kappa=\frac{mc}{\hbar}=\frac1\lambda ,
\end{equation}
where $\lambda$ is the reduced Compton wavelength. The Feynman propagators of the Klein--Gordon and Dirac equations are defined by
\begin{equation}\label{eq:def}
D_F(x)=\int\frac{d^4k}{(2\pi)^4}\,\frac{i\,e^{-ik\cdot x}}{k^2-\kappa^2+i0},
\qquad
S_F(x)=(i\gamma^\nu\partial_\nu+\kappa)\,D_F(x).
\end{equation}

\begin{enumerate}
\item[(a)] Find the differential equations and the units of $D_F$ and $S_F$. Use a proper-time integral to evaluate $D_F$ at the spacelike distance $\rho=\sqrt{r^2-(x^0)^2}>0$.
\item[(b)] Find the forms of $D_F$ for $\kappa\rho\to0$ and $\kappa\rho\to\infty$, and bound the error of the second.
\item[(c)] Show that $S_F$ carries positive-energy states forward and negative-energy states backward in time.
\item[(d)] Show that at equal times and $r>0$ the Dirac propagator has the form $A(r)-i\,\boldsymbol\gamma\cdot\mathbf n\,B(r)$, with $\mathbf n=\mathbf r/r$. Relate $A$ and $B$ to the local decay length $\ell=-D_F/(dD_F/dr)$.
\item[(e)] Evaluate $D_F$, $A$, $B$ and $\ell$ at equal times for the five separations tabulated below, and compare $D_F$ with its two limiting forms.
\end{enumerate}

\paragraph{Data.} Take $mc^2=511.00$~keV and $\hbar c=197.33$~keV\,pm. For $z>0$ the modified Bessel functions are
\begin{equation}\label{eq:K}
K_n(z)=\int_0^\infty e^{-z\cosh u}\cosh(nu)\,du ,
\end{equation}
and they satisfy
\begin{equation}\label{eq:rec}
\frac{d}{dz}(zK_1)=-zK_0,\qquad
\frac{d}{dz}\frac{K_1}{z}=-\frac{K_2}{z},\qquad
K_2=K_0+\frac{2K_1}{z}.
\end{equation}
The separations and the function values needed are:
\begin{center}
\begin{tabular}{ccc}
\hline
$r$ (pm) & $K_1(\kappa r)$ & $K_2(\kappa r)$\\
\hline
$0.1$ & $3.604$ & $29.34$\\
$0.2$ & $1.583$ & $7.009$\\
$0.5$ & $0.3755$ & $0.8602$\\
$1$ & $0.06613$ & $0.1072$\\
$2$ & $0.003315$ & $0.004314$\\
\hline
\end{tabular}
\end{center}

\subsection*{Solution}

\subsubsection*{(a) The proper-time integral}

The operator $\Box=\partial_0^2-\nabla^2$ multiplies $e^{-ik\cdot x}$ by $-k^2$, so $\Box+\kappa^2$ cancels the denominator in \eqref{eq:def} and leaves a factor $-1$. The anticommutation relations give $(i\gamma^\nu\partial_\nu-\kappa)(i\gamma^\sigma\partial_\sigma+\kappa)=-(\Box+\kappa^2)$. Hence
\begin{equation}
(\Box+\kappa^2)D_F=-i\,\delta^4(x),\qquad
(i\gamma^\nu\partial_\nu-\kappa)S_F=i\,\delta^4(x).
\end{equation}
With lengths in pm, $\delta^4(x)$ has the unit pm$^{-4}$. Therefore $D_F$ has the unit pm$^{-2}$ and $S_F$ the unit pm$^{-3}$.

For $\epsilon>0$ the denominator can be written as an integral over the proper-time parameter $s$, which has the unit pm$^2$:
\begin{equation}\label{eq:pt}
\frac{i}{k^2-\kappa^2+i\epsilon}=\int_0^\infty ds\;e^{is(k^2-\kappa^2+i\epsilon)} .
\end{equation}
The factor $e^{-\epsilon s}$ removes the contribution of the upper limit, so the sign of $i\epsilon$ is tied to the choice $s>0$. To control the lower limit after the $k$ integration, insert a factor $e^{-\eta/4s}$ with $\eta>0$. By dominated convergence, \eqref{eq:pt} is recovered as $\eta\to0$.

The four integrals over $k$ are now Gaussian. For $\operatorname{Re}a>0$, with the principal square root,
\begin{equation}
\int_{-\infty}^{\infty}\frac{dq}{2\pi}\,e^{-aq^2\pm iqy}=\frac{e^{-y^2/4a}}{\sqrt{4\pi a}} .
\end{equation}
The $k^0$ integral is the boundary value $a\to-is$ and has the phase $e^{i\pi/4}$. Each of the three spatial integrals is the boundary value $a\to+is$ and has the phase $e^{-i\pi/4}$. The phases multiply to $-i$, and
\begin{equation}
\int\frac{d^4k}{(2\pi)^4}\,e^{isk^2-ik\cdot x}
=\frac{-i}{16\pi^2s^2}\exp\!\left[\frac{i\,[\,r^2-(x^0)^2\,]}{4s}\right].
\end{equation}
At spacelike separation this gives, with $\epsilon,\eta\to0^+$ understood,
\begin{equation}\label{eq:Ds}
D_F=\frac{-i}{16\pi^2}\int_0^\infty\frac{ds}{s^2}
\exp\!\left[-i(\kappa^2-i\epsilon)s+\frac{i(\rho^2+i\eta)}{4s}\right].
\end{equation}

The integrand is analytic for $s\neq0$. On the ray $s=|s|e^{-i\varphi}$ the real part of the exponent is
\begin{equation}
-|s|\,(\kappa^2\sin\varphi+\epsilon\cos\varphi)-\frac{\rho^2\sin\varphi+\eta\cos\varphi}{4|s|}.
\end{equation}
Because $\kappa^2>0$ and $\rho^2>0$, both terms are negative for $0\le\varphi\le\pi/2$. The arcs at $|s|\to0$ and $|s|\to\infty$ thus contribute nothing, and Cauchy's theorem allows the rotation $s=-i\tau$. Then $ds/s^2=i\,d\tau/\tau^2$, and the integral converges absolutely with $\epsilon=\eta=0$:
\begin{equation}\label{eq:Dtau}
D_F=\frac{1}{16\pi^2}\int_0^\infty\frac{d\tau}{\tau^2}\exp\!\left[-\kappa^2\tau-\frac{\rho^2}{4\tau}\right].
\end{equation}
Substitute $\tau=(\rho/2\kappa)\,e^{u}$. The exponent becomes $-\kappa\rho\cosh u$, and $d\tau/\tau^2=(2\kappa/\rho)\,e^{-u}du$. The odd part of $e^{-u}$ drops out of the integral over the real line, and by \eqref{eq:K} the even part gives $2K_1(\kappa\rho)$:
\begin{equation}\label{eq:D}
\boxed{\,D_F=\frac{\kappa}{8\pi^2\rho}\int_{-\infty}^{\infty}e^{-u-\kappa\rho\cosh u}\,du
=\frac{\kappa\,K_1(\kappa\rho)}{4\pi^2\rho}\,}
\end{equation}
The ratio $\kappa/\rho$ supplies the required unit pm$^{-2}$. The result holds for a free particle with $m>0$ at spacelike separation. In units with $\hbar=c=1$ it reads $D_F=mK_1(m\rho)/(4\pi^2\rho)$.

\subsubsection*{(b) Short and long distances}

Put $z=\kappa\rho$. An integration by parts in \eqref{eq:K} gives $K_1=z\int_0^\infty e^{-z\cosh u}\sinh^2u\,du$. With $v=z(\cosh u-1)$ one has $dv=z\sinh u\,du$ and $z\sinh u=\sqrt{v(v+2z)}$, so that
\begin{equation}\label{eq:zK}
zK_1(z)=e^{-z}\int_0^\infty e^{-v}\sqrt{v(v+2z)}\;dv .
\end{equation}
As $z\to0$ the right side tends to $\int_0^\infty ve^{-v}dv=1$. The short-distance form $D_0$ is therefore independent of the mass:
\begin{equation}\label{eq:D0}
D_0=\frac{1}{4\pi^2\rho^2},\qquad \frac{D_F}{D_0}=zK_1(z).
\end{equation}
By the first relation in \eqref{eq:rec}, this ratio falls monotonically from 1 as $z$ grows.

For long distances, take the factor $\sqrt{2zv}$ out of the root in \eqref{eq:zK}. This gives $zK_1=\sqrt{\pi z/2}\;e^{-z}Q(z)$ with
\begin{equation}
Q(z)=\frac{2}{\sqrt\pi}\int_0^\infty e^{-v}\sqrt v\,\sqrt{1+\frac{v}{2z}}\;dv .
\end{equation}
For $v>0$ the last root lies between $1$ and $1+v/4z$. The two integrals that result are $\Gamma(3/2)=\sqrt\pi/2$ and $\Gamma(5/2)=3\sqrt\pi/4$. Consequently
\begin{equation}\label{eq:as}
D_F=D_\infty\,Q(z),\qquad
D_\infty=\frac{\sqrt\kappa\;e^{-\kappa\rho}}{2\,(2\pi\rho)^{3/2}},\qquad
1<Q(z)<1+\frac{3}{8z}.
\end{equation}
Outside the light cone $D_F$ thus decays as $e^{-\kappa\rho}$ times the power $\rho^{-3/2}$. It exceeds $D_\infty$ by a fraction smaller than $3/(8\kappa\rho)$.

\subsubsection*{(c) Direction of propagation}

Let $\omega=\sqrt{\mathbf k^2+\kappa^2}$, an inverse length. The integrand of \eqref{eq:def} has poles at $k^0=\pm(\omega-i0)$. For $x^0>0$ close the $k^0$ contour clockwise in the lower half-plane, around the pole at $+\omega$. For $x^0<0$ close it anticlockwise in the upper half-plane, around the pole at $-\omega$. The residue theorem gives for both cases
\begin{equation}\label{eq:modes}
D_F=\int\frac{d^3k}{(2\pi)^3}\,\frac{e^{-i\omega|x^0|+i\mathbf k\cdot\mathbf r}}{2\omega}.
\end{equation}

For a wave vector $\mathbf k$ the free Dirac equation is $i\partial_0\psi=h\psi$, where
\begin{equation}
h=\gamma^0(\boldsymbol\gamma\cdot\mathbf k+\kappa),\qquad h^2=\omega^2 .
\end{equation}
The Hamiltonian is $\hbar c\,h$, and the projectors on its eigenvalues $\pm\hbar c\,\omega$ are
\begin{equation}
\Lambda_\pm=\frac12\left(1\pm\frac h\omega\right),\qquad
\Lambda_\pm^2=\Lambda_\pm,\quad \Lambda_+\Lambda_-=0,\quad \Lambda_++\Lambda_-=1 .
\end{equation}

Apply $i\gamma^\nu\partial_\nu+\kappa$ to \eqref{eq:modes}. The exponential is continuous at $x^0=0$, so its first derivative contains no delta function, and the operator produces the factor $\omega\gamma^0\operatorname{sgn}x^0-\boldsymbol\gamma\cdot\mathbf k+\kappa$. Multiplied by $\gamma^0$ from the right, this factor becomes $\omega\operatorname{sgn}x^0+h$. That equals $2\omega\Lambda_+$ for $x^0>0$ and $-2\omega\Lambda_-$ for $x^0<0$. With the step function $\theta$,
\begin{equation}\label{eq:Sproj}
S_F(x)\gamma^0=\int\frac{d^3k}{(2\pi)^3}\,e^{i\mathbf k\cdot\mathbf r}
\left[\theta(x^0)\,\Lambda_+e^{-i\omega x^0}-\theta(-x^0)\,\Lambda_-e^{+i\omega x^0}\right].
\end{equation}

A square-integrable solution of the free Dirac equation splits as $\psi=\psi_++\psi_-$, where the Fourier components of $\psi_\pm$ lie in the range of $\Lambda_\pm$ and vary as $e^{\mp i\omega x^0}$. A spatial convolution with \eqref{eq:Sproj} multiplies each Fourier component by the square bracket. The projector selects one sign of the energy, and the exponential shifts its phase from the time $x'^0$ to the time $x^0$. For $x^0\ne x'^0$,
\begin{equation}\label{eq:prop}
\boxed{\,\int d^3r'\,S_F(x-x')\,\gamma^0\psi(x')
=\theta(x^0-x'^0)\,\psi_+(x)-\theta(x'^0-x^0)\,\psi_-(x)\,}
\end{equation}
The positive-energy part is carried to later times. The negative-energy part is carried to earlier times, with a minus sign. The units agree, since $d^3r'\,S_F$ is a pure number.

\subsubsection*{(d) The Dirac propagator at equal times}

Across $x^0=0$ the bracket in \eqref{eq:Sproj} jumps by $\Lambda_++\Lambda_-=1$, so $S_F\gamma^0$ jumps by $\delta^3(\mathbf r)$. For $r>0$ the limits from earlier and later times therefore coincide, and the equal-time value can be computed from \eqref{eq:D}.

At $x^0=0$ one has $\rho=r$, $\partial_0\rho=-x^0/\rho=0$ and $\nabla\rho=\mathbf n$. The $\gamma^0$ term vanishes, which leaves $S_F=\kappa D_F+i\,\boldsymbol\gamma\cdot\mathbf n\,dD_F/dr$. The second relation in \eqref{eq:rec} gives $dD_F/dr=-\kappa^2K_2(\kappa r)/(4\pi^2r)$. Thus
\begin{equation}\label{eq:S}
\boxed{\,S_F(0,\mathbf r)=A-i\,\boldsymbol\gamma\cdot\mathbf n\,B,\qquad
A=\frac{\kappa^2K_1(\kappa r)}{4\pi^2r},\qquad
B=\frac{\kappa^2K_2(\kappa r)}{4\pi^2r}\,}
\end{equation}
where $A$ multiplies the unit matrix. Both coefficients have the unit pm$^{-3}$.

By \eqref{eq:Sproj}, for $r>0$ the matrix $S_F(0,\mathbf r)\gamma^0$ is the position-space kernel of $\Lambda_+$ and also minus the kernel of $\Lambda_-$. Its nonzero value expresses that the projection on one sign of the energy is nonlocal. In the sum $\Lambda_++\Lambda_-$, which acts on the complete wave function, the two tails cancel.

Since $A=\kappa D_F$ and $B=-dD_F/dr$, the third relation in \eqref{eq:rec} yields
\begin{equation}\label{eq:ell}
\frac1\ell=\kappa\,\frac BA=\kappa\,\frac{K_2}{K_1}=\frac2r+\kappa\,\frac{K_0}{K_1}.
\end{equation}
For $u>0$ we have $1<\cosh u<\cosh2u$, so \eqref{eq:K} implies $0<K_0<K_1<K_2$. It follows that $B>A$ and that
\begin{equation}\label{eq:bounds}
\max\!\left(\kappa,\frac2r\right)<\frac1\ell<\kappa+\frac2r .
\end{equation}
As $\kappa r\to0$, these bounds give $\ell/r\to1/2$, and $B=D_F/\ell$ approaches the mass-independent form $1/(2\pi^2r^3)$. As $\kappa r\to\infty$, they give $\ell\to\lambda$ from below and $B/A\to1$. Both coefficients of $S_F$ then decay as $r^{-3/2}e^{-\kappa r}$.

\subsubsection*{(e) Numerical values}

The inverse length and the length set by the electron mass are
\begin{equation}
\kappa=\frac{mc^2}{\hbar c}
=\frac{511.00\ \mathrm{keV}}{197.33\ \mathrm{keV\,pm}}
=2.590\ \mathrm{pm}^{-1},\qquad
\lambda=0.3862\ \mathrm{pm}.
\end{equation}
At $r=1$~pm the argument is $z=\kappa r=2.590$. Equations \eqref{eq:D}, \eqref{eq:S} and \eqref{eq:ell} give
\begin{align}
D_F&=\frac{(2.590\ \mathrm{pm}^{-1})(0.06613)}{4\pi^2\,(1\ \mathrm{pm})}
=0.00434\ \mathrm{pm}^{-2},\\
A&=\kappa D_F=0.0112\ \mathrm{pm}^{-3},\\
B&=\frac{(2.590\ \mathrm{pm}^{-1})^2\,(0.1072)}{4\pi^2\,(1\ \mathrm{pm})}
=0.0182\ \mathrm{pm}^{-3},\\
\ell&=(0.3862\ \mathrm{pm})\,\frac{0.06613}{0.1072}
=0.238\ \mathrm{pm}.
\end{align}
The same steps at all five separations give:
\begin{center}
\begin{tabular}{cccccc}
\hline
$r$ (pm) & $z$ & $D_F$ (pm$^{-2}$) & $A$ (pm$^{-3}$) & $B$ (pm$^{-3}$) & $\ell$ (pm)\\
\hline
$0.1$ & $0.259$ & $2.36$ & $6.12$ & $49.8$ & $0.0474$\\
$0.2$ & $0.518$ & $0.519$ & $1.34$ & $5.95$ & $0.0872$\\
$0.5$ & $1.29$ & $0.0493$ & $0.128$ & $0.292$ & $0.169$\\
$1$ & $2.59$ & $0.00434$ & $0.0112$ & $0.0182$ & $0.238$\\
$2$ & $5.18$ & $1.09 \times 10^{-4}$ & $2.82 \times 10^{-4}$ & $3.66 \times 10^{-4}$ & $0.297$\\
\hline
\end{tabular}
\end{center}
The comparison with the limiting forms \eqref{eq:D0} and \eqref{eq:as} is:
\begin{center}
\begin{tabular}{cccc}
\hline
$r$ (pm) & $D_F/D_0=zK_1$ & $D_F/D_\infty=Q$ & upper bound $1+3/(8z)$\\
\hline
$0.1$ & $0.933$ & $1.896$ & $2.448$\\
$0.2$ & $0.820$ & $1.526$ & $1.724$\\
$0.5$ & $0.486$ & $1.244$ & $1.290$\\
$1$ & $0.171$ & $1.131$ & $1.145$\\
$2$ & $0.0172$ & $1.069$ & $1.072$\\
\hline
\end{tabular}
\end{center}
Each value of $Q$ lies between 1 and its upper bound. At $0.1$~pm the scalar propagator is $6.7$\% below the massless form $D_0$, and at $2$~pm it is $6.9$\% above the exponential form $D_\infty$. Between these separations $D_F$ falls by a factor of $2.17 \times 10^{4}$. By \eqref{eq:D0}, this is the product of a factor $400$ from the inverse square of the distance and a factor $54.4$ from the mass.

Over the same range $B/A$ falls from $8.14$ to $1.30$. At $r=2$~pm, \eqref{eq:bounds} requires $0.279\ \mathrm{pm}<\ell<0.386\ \mathrm{pm}$. The computed decay length $\ell=0.297$~pm lies in this interval and has reached $77$\% of its long-distance limit $\hbar/mc$.